**Source iteration and diffusion correction for phonon transport in a film**

The program tests how fast the lattice temperature converges in a film of thickness L = NΛ, where Λ is the phonon mean free path, ρ the spectral radius of plain source iteration and h the cell width. It asserts that 1−ρ approaches π²/[3(N+4/3)²] in thick gray films, comparing angular sweeps with an independent exponential-integral calculation. It also asserts the small-wavenumber law of the corrected factor, the film eigenvalue bounds, the predicted plain iteration counts and the relation between last change and true error. For gray films from 0.2 to 20 µm, plain iteration needs 28 to 41 800 steps, while the corrected iteration needs 8 in each case. A cell-centred diffusion stencil that does not match the sweep has spectral radius 2.98 at h = 2Λ and diverges; the consistent stencil gives 0.225. With a twelve-group spectrum the corrected bound rises to 0.476, and with two groups of 20 and 2000 nm it rises to 0.9625. The output also sizes contact resistance, temperature dependence, radiation and phonon wavelength for the 10 µm example.

## Verification by program

```python
"""
Result under test: source iteration for steady phonon transport in a film has
a spectral radius rho with 1-rho ~ pi^2/(3 (N+4/3)^2), N = thickness / mean
free path. A consistent diffusion correction makes the convergence factor
independent of thickness: at most about 0.225 for gray phonons, more for a
broad spectrum of mean free paths.

Symbols: C heat capacity per volume, v speed, mfp mean free path,
G = sum(C v/mfp), k = sum(C v mfp)/3, D = k/G, h cell width.
Normalized temperature is 1 at the hot left wall and 0 at the cold right wall.
Sweeps use diamond differences and Gauss points on each half range of angle.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import expn

nodes, node_weights = np.polynomial.legendre.leggauss(8)
MU = (nodes + 1) / 2
WMU = node_weights / 2


def coefficients(capacity, mfp):
    """Group weights, D, and wall coefficient (sum C v / 2)/G; v cancels."""
    rate = np.sum(capacity / mfp)
    return (capacity / mfp / rate, np.sum(capacity * mfp) / (3 * rate),
            np.sum(capacity) / (2 * rate))


def sweep_matrix(capacity, mfp, h, n):
    """Cell temperatures after a sweep: matrix on old values, left-wall source."""
    group_weight = coefficients(capacity, mfp)[0]
    a = (h / np.outer(mfp, MU)).ravel()[:, None]
    weight = 0.5 * np.outer(group_weight, WMU).ravel()
    incoming = np.zeros((a.size, n + 1))
    incoming[:, n] = 1.0
    response = np.zeros((n, n + 1))
    for i in range(n):
        outgoing = (1 - a / 2) * incoming
        outgoing[:, i] += a[:, 0]
        outgoing /= 1 + a / 2
        response[i] = weight @ (0.5 * (incoming + outgoing))
        incoming = outgoing
    forward = response[:, :n]
    return forward + forward[::-1, ::-1], response[:, n]


def consistent_diffusion(capacity, mfp, h, n):
    """Map from cell residual to cell correction through edge unknowns."""
    _, D, wall = coefficients(capacity, mfp)
    T = np.diag(np.full(n + 1, 2 * D / h))
    T -= np.diag(np.full(n, D / h), 1) + np.diag(np.full(n, D / h), -1)
    T[0, 0] = T[-1, -1] = D / h + wall
    average = np.zeros((n, n + 1))
    index = np.arange(n)
    average[index, index] = average[index, index + 1] = 0.5
    return average @ np.linalg.solve(T, h * average.T)


def centred_diffusion(capacity, mfp, h, n):
    """Ordinary cell-centred stencil, not consistent with the sweep."""
    _, D, wall = coefficients(capacity, mfp)
    T = np.diag(np.full(n, 2 * D / h**2))
    T -= np.diag(np.full(n - 1, D / h**2), 1)
    T -= np.diag(np.full(n - 1, D / h**2), -1)
    T[0, 0] = T[-1, -1] = D / h**2 + 1 / (h * (1 / wall + h / (2 * D)))
    return np.linalg.inv(T)


def corrected_matrix(A, correction):
    return A + correction @ (A - np.eye(len(A)))


def real_eigenvalues(M):
    values = np.linalg.eigvals(M)
    assert np.max(abs(values.imag)) < 1e-6
    return values.real


def mode_factors(kappa, capacity, mfp):
    """Infinite-medium factors without and with diffusion correction."""
    weight, D, _ = coefficients(capacity, mfp)
    z = np.outer(np.atleast_1d(kappa), mfp)
    plain = (np.arctan(z) / z) @ weight
    return plain, plain - (1 - plain) / (D * np.atleast_1d(kappa)**2)


def integral_reference(N, n=1000):
    """Largest eigenvalue and heat flux from exponential-integral cell averages."""
    h = N / n
    e3 = expn(3, h * np.arange(n + 1))
    kernel = np.empty(n)
    kernel[0] = 1 - (0.5 - e3[1]) / h
    kernel[1:] = (e3[:-2] - 2 * e3[1:-1] + e3[2:]) / (2 * h)
    distance = abs(np.subtract.outer(np.arange(n), np.arange(n)))
    K = kernel[distance]
    largest = eigh(K, eigvals_only=True, subset_by_index=[n - 1, n - 1])[0]
    wall_response = e3[:-1] - e3[1:]
    theta = np.linalg.solve(np.eye(n) - K, wall_response / (2 * h))
    return largest, 1 - 2 * np.dot(theta, wall_response)


def left_flux(theta, h, mfp):
    """Net flux at the hot wall divided by C v (temperature difference)/4."""
    a = h / (mfp * MU)
    psi = np.zeros_like(MU)
    for value in theta[::-1]:
        psi = ((1 - a / 2) * psi + a * value) / (1 + a / 2)
    return 1 - 2 * np.sum(WMU * MU * psi)


def iteration_count(M, source, solution, tolerance=1e-6, limit=200000):
    theta = np.zeros_like(source)
    for count in range(1, limit + 1):
        theta = M @ theta + source
        if np.max(abs(theta - solution)) < tolerance:
            return count
    raise AssertionError("iteration limit reached")


# Rough silicon-like gray parameters near room temperature
C, v, mfp_nm, T0, dT = 1.0e6, 2000.0, 200.0, 300.0, 10.0
k = C * v * mfp_nm * 1e-9 / 3
gray_C, gray_mfp = np.array([1.0]), np.array([1.0])
print(f"Inputs: C = {C/1e6:.1f} MJ/(m3 K), v = {v:.0f} m/s")
print(f"Inputs: mean free path = {mfp_nm:.0f} nm, mean T = {T0:.0f} K")
print(f"Wall temperature difference = {dT:.0f} K")
print(f"Bulk conductivity k = {k:.1f} W/(m K)")

# Gray infinite-medium bound
best = minimize_scalar(lambda z: -mode_factors(z, gray_C, gray_mfp)[1][0],
                       bounds=(0.1, 20), method="bounded")
gray_bound, z_best = -best.fun, best.x
scan = mode_factors(np.geomspace(0.01, 1000, 5000), gray_C, gray_mfp)[1]
assert np.all(scan > 0) and np.max(scan) <= gray_bound + 1e-8
small = mode_factors(0.02, gray_C, gray_mfp)[1][0]
assert abs(small / (4 * 0.02**2 / 15) - 1) < 1e-3
print(f"Gray corrected bound = {gray_bound:.4f} at kappa*mfp = {z_best:.3f}")

# Films of increasing thickness
print("Iterations are to a true error of 1e-6 of the wall difference")
saved = {}
for N in (1, 10, 50, 100):
    n = max(40, 4 * N)
    h = N / n
    A, source = sweep_matrix(gray_C, gray_mfp, h, n)
    assert np.max(abs(A - A.T)) < 1e-10
    rho = np.linalg.eigvalsh(A)[-1]
    L = consistent_diffusion(gray_C, gray_mfp, h, n)
    M = corrected_matrix(A, L)
    eig = real_eigenvalues(M)
    assert eig.max() <= gray_bound + 1e-3 and eig.min() > -0.2
    exact = np.linalg.solve(np.eye(n) - A, source)
    plain_count = iteration_count(A, source, exact)
    fast_count = iteration_count(M, source + L @ source, exact)
    assert fast_count <= 15
    reference_rho, reference_flux = integral_reference(N)
    flux = left_flux(exact, h, 1.0)
    assert abs(flux / reference_flux - 1) < 5e-3
    law = np.pi**2 / (3 * (N + 4 / 3)**2)
    if N >= 10:
        mode = 1 - mode_factors(np.pi / (N + 4 / 3), gray_C, gray_mfp)[0][0]
        tolerance = 0.03 if N == 10 else 0.01
        assert abs(mode / (1 - reference_rho) - 1) < tolerance
        assert abs((1 - rho) / (1 - reference_rho) - 1) < 0.01
        predicted = np.log((2 / np.pi) * 1e6) / -np.log(rho)
        assert abs(predicted / plain_count - 1) < 0.03
    if N >= 50:
        assert abs(law / (1 - reference_rho) - 1) < 0.015
    print(f"L = {N*mfp_nm/1000:.1f} um, N = {N}, cells = {n}:")
    print(f"  plain rho = {rho:.6f}, 1-rho = {1-rho:.3e}, law = {law:.3e}")
    print(f"  corrected eigenvalues: {eig.min():.4f} to {eig.max():.4f}")
    print(f"  iterations: plain {plain_count}, corrected {fast_count}")
    saved[N] = (A, source, exact, rho, flux, reference_flux, h)

# Slow error shape and premature stopping in the 10 um film
A, source, exact, rho, flux, reference_flux, h = saved[50]
slow = np.linalg.eigh(A)[1][:, -1]
x = (np.arange(len(A)) + 0.5) * h - 25
cosine = np.cos(np.pi * x / (50 + 4 / 3))
overlap = abs(slow @ cosine) / np.linalg.norm(cosine)
assert overlap > 0.9995
theta, stop_K = np.zeros_like(source), 1e-3
for early_count in range(1, 100001):
    new = A @ theta + source
    change = np.max(abs(new - theta))
    theta = new
    if change * dT < stop_K:
        break
early_error = np.max(abs(theta - exact))
estimate = change * rho / (1 - rho)
assert change * dT < stop_K and abs(early_error / estimate - 1) < 0.02
early_flux = left_flux(theta, h, 1.0)
q_scale = C * v * dT / 4
q_fourier = k * dT / ((50 + 4 / 3) * mfp_nm * 1e-9)
assert abs(q_fourier / (flux * q_scale) - 1) < 0.01
print(f"10 um film: slow mode overlap with half-cosine = {overlap:.6f}")
print(f"Stop when change < {stop_K:.0e} K: {early_count} iterations")
print(f"  true error = {early_error*dT:.3f} K, estimate = {estimate*dT:.3f} K")
print(f"  hot-wall flux error = {100*(early_flux/flux-1):.1f} percent")
print(f"Converged flux = {flux*q_scale/1e6:.3f} MW/m2")
print(f"  integral-equation flux = {reference_flux*q_scale/1e6:.3f} MW/m2")
print(f"  diffusion with wall slip = {q_fourier/1e6:.3f} MW/m2")

# Cell-size robustness and an inconsistent stencil
for h in (2.0, 20.0):
    A, _ = sweep_matrix(gray_C, gray_mfp, h, 200)
    L = consistent_diffusion(gray_C, gray_mfp, h, 200)
    eig = real_eigenvalues(corrected_matrix(A, L))
    assert eig.max() <= gray_bound + 1e-3 and eig.min() > -0.2
    print(f"Cell {h:.0f} mfp: consistent radius = {np.max(abs(eig)):.4f}")
    if h == 2.0:
        L = centred_diffusion(gray_C, gray_mfp, h, 200)
        bad = np.max(abs(np.linalg.eigvals(corrected_matrix(A, L))))
        bad_law = 3 * h**2 / 4
        assert bad > 1 and abs(bad / bad_law - 1) < 0.08
        print(f"  inconsistent radius = {bad:.3f}, mode law = {bad_law:.3f}")
print(f"Inconsistent stability limit h/mfp = {2/np.sqrt(3):.3f}")

# Spectrum with C proportional to x^2, mfp to x^-2, and two separated groups
gx, gw = np.polynomial.legendre.leggauss(12)
gx, gw = (gx + 1) / 2, gw / 2
spectra = (("12-group film", 3 * gx**2 * gw, mfp_nm / (3 * gx**2),
            10000.0, 200),
           ("2-group film", np.array([0.5, 0.5]), np.array([20.0, 2000.0]),
            20000.0, 400))
for name, capacity, paths, thickness, n in spectra:
    h = thickness / n
    A, _ = sweep_matrix(capacity, paths, h, n)
    L = consistent_diffusion(capacity, paths, h, n)
    eig = real_eigenvalues(corrected_matrix(A, L))
    bound = np.max(mode_factors(np.geomspace(1e-5, 1, 5000),
                                capacity, paths)[1])
    assert bound - 0.05 < eig.max() < bound + 0.01
    assert np.max(abs(eig)) < 1 and bound > gray_bound
    group_k = C * v * np.sum(capacity * paths) * 1e-9 / 3
    plain_rho = np.linalg.eigvalsh(A)[-1]
    print(f"{name}: L = {thickness/1000:.0f} um, k = {group_k:.1f} W/(m K)")
    print(f"  mean free paths = {paths.min():.1f} to {paths.max():.3g} nm")
    print(f"  plain rho = {plain_rho:.6f}, Fourier bound = {bound:.4f}")
    print(f"  corrected eigenvalues: {eig.min():.4f} to {eig.max():.4f}")

# Sizes of neglected physical effects in the 10 um gray film
debye_T, contact = 640.0, 1e-8


def debye_capacity(T):
    integral = quad(lambda y: y**4 * np.exp(y) / np.expm1(y)**2,
                    0, debye_T / T)[0]
    return 9 * (T / debye_T)**3 * integral


C_change = debye_capacity(T0 + dT / 2) / debye_capacity(T0 - dT / 2) - 1
path_change = (T0 + dT / 2) / (T0 - dT / 2) - 1
film_resistance = 10e-6 / k
radiation = 4 * const.sigma * T0**3 * film_resistance
wavelength = const.h * v / (const.k * T0) * 1e9
print(f"Rough Debye temperature = {debye_T:.0f} K")
print(f"Heat-capacity change between walls = {100*C_change:.2f} percent")
print(f"Mean-free-path change if mfp ~ 1/T = {100*path_change:.2f} percent")
print(f"Rough resistance per contact = {contact:.1e} m2 K/W")
print(f"Two contacts / bulk film resistance = {2*contact/film_resistance:.3f}")
print(f"Black-body radiation / film conductance = {radiation:.2e}")
print(f"Thermal phonon wavelength h v/(kB T) = {wavelength:.2f} nm")
print("finished without a failed check")
```

It prints:

```
Inputs: C = 1.0 MJ/(m3 K), v = 2000 m/s
Inputs: mean free path = 200 nm, mean T = 300 K
Wall temperature difference = 10 K
Bulk conductivity k = 133.3 W/(m K)
Gray corrected bound = 0.2247 at kappa*mfp = 2.529
Iterations are to a true error of 1e-6 of the wall difference
L = 0.2 um, N = 1, cells = 40:
  plain rho = 0.619013, 1-rho = 3.810e-01, law = 6.043e-01
  corrected eigenvalues: 0.0000 to 0.1747
  iterations: plain 28, corrected 8
L = 2.0 um, N = 10, cells = 40:
  plain rho = 0.975708, 1-rho = 2.429e-02, law = 2.561e-02
  corrected eigenvalues: 0.0025 to 0.2230
  iterations: plain 543, corrected 8
L = 10.0 um, N = 50, cells = 200:
  plain rho = 0.998758, 1-rho = 1.242e-03, law = 1.248e-03
  corrected eigenvalues: 0.0001 to 0.2246
  iterations: plain 10757, corrected 8
L = 20.0 um, N = 100, cells = 400:
  plain rho = 0.999680, 1-rho = 3.197e-04, law = 3.204e-04
  corrected eigenvalues: 0.0000 to 0.2246
  iterations: plain 41800, corrected 8
10 um film: slow mode overlap with half-cosine = 0.999999
Stop when change < 1e-03 K: 1665 iterations
  true error = 0.804 K, estimate = 0.804 K
  hot-wall flux error = 25.2 percent
Converged flux = 129.649 MW/m2
  integral-equation flux = 129.728 MW/m2
  diffusion with wall slip = 129.870 MW/m2
Cell 2 mfp: consistent radius = 0.2246
  inconsistent radius = 2.977, mode law = 3.000
Cell 20 mfp: consistent radius = 0.2213
Inconsistent stability limit h/mfp = 1.155
12-group film: L = 10 um, k = 133.3 W/(m K)
  mean free paths = 67.9 to 7.84e+05 nm
  plain rho = 0.999423, Fourier bound = 0.4757
  corrected eigenvalues: 0.0006 to 0.4755
2-group film: L = 20 um, k = 673.3 W/(m K)
  mean free paths = 20.0 to 2e+03 nm
  plain rho = 0.999752, Fourier bound = 0.9625
  corrected eigenvalues: 0.0026 to 0.9625
Rough Debye temperature = 640 K
Heat-capacity change between walls = 1.39 percent
Mean-free-path change if mfp ~ 1/T = 3.39 percent
Rough resistance per contact = 1.0e-08 m2 K/W
Two contacts / bulk film resistance = 0.267
Black-body radiation / film conductance = 4.59e-07
Thermal phonon wavelength h v/(kB T) = 0.32 nm
finished without a failed check
```
